# The Wulff construction from minimum surface free energy at fixed volume: a numerical check

```python
"""Wulff theorem: for surface free energy gamma(n) per area, a body of volume V has
F = sum(gamma*area) >= 3 |W|^(1/3) V^(2/3), W = {x: x.n <= gamma(n) for all n}.
The minimum is s*W, s = (V/|W|)^(1/3); exposed facets have gamma/h = 1/s, where
h is the facet distance from the Wulff point. Absent facets have gamma/h >= 1/s.
Example units: gamma in J/m^2, lengths in nm, so gamma/h is in GPa and
gamma*area is in units of 1e-18 J. Material parameters are rough round values."""
import itertools
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import trapezoid
from scipy.optimize import minimize, minimize_scalar
from scipy.spatial import ConvexHull, HalfspaceIntersection

rng = np.random.default_rng(7)


def family(miller):
    """Unit normals of all cubic equivalents of one Miller triple."""
    members = {tuple(a * b for a, b in zip(p, signs))
               for p in itertools.permutations(miller)
               for signs in itertools.product((1, -1), repeat=3)}
    array = np.array(sorted(members), float)
    return array / np.linalg.norm(array, axis=1)[:, None]


def polyhedron(normals, distances):
    """Vertices, facet areas, volume and total edge length of {x.n_i <= h_i}."""
    planes = np.column_stack([normals, -distances])
    points = HalfspaceIntersection(planes, np.zeros(3)).intersections
    areas, perimeter = np.zeros(len(normals)), 0.0
    for i, (n, h) in enumerate(zip(normals, distances)):
        on = points[np.abs(points @ n - h) < 1e-9 * np.max(distances)]
        if len(on) < 3:
            continue
        axis1 = np.cross(n, np.eye(3)[np.argmin(np.abs(n))])
        axis1 /= np.linalg.norm(axis1)
        axis2 = np.cross(n, axis1)
        flat = (on - on.mean(axis=0)) @ np.column_stack([axis1, axis2])
        flat = flat[np.argsort(np.arctan2(flat[:, 1], flat[:, 0]))]
        after = np.roll(flat, -1, axis=0)
        areas[i] = 0.5 * abs(np.sum(flat[:, 0] * after[:, 1]
                                    - flat[:, 1] * after[:, 0]))
        if areas[i] > 1e-9:
            perimeter += np.sum(np.linalg.norm(after - flat, axis=1))
    return points, areas, ConvexHull(points).volume, perimeter / 2


# ---- Test A: blind minimization over 14 independent facet distances ----
normals14 = np.vstack([family((1, 1, 1)), family((1, 0, 0))])
gamma14 = 1 + 0.04 * rng.uniform(-1, 1, 14)


def reduced_energy(log_distances):
    _, areas, volume, _ = polyhedron(normals14, np.exp(log_distances))
    return gamma14 @ areas / volume ** (2 / 3)


def ratio_misfit(distances):
    """Misfit of h_i = s*gamma_i + n_i.t, with the origin shift t left free."""
    design = np.column_stack([gamma14, normals14])
    solution = np.linalg.lstsq(design, distances, rcond=None)[0]
    return np.max(np.abs(design @ solution - distances)) / solution[0]


start = np.log(1 + 0.03 * rng.uniform(-1, 1, 14))
found = minimize(reduced_energy, start, method="BFGS", jac="3-point",
                 options={"gtol": 1e-7, "maxiter": 150})
misfit_start, misfit_end = ratio_misfit(np.exp(start)), ratio_misfit(np.exp(found.x))
bound14 = 3 * polyhedron(normals14, gamma14)[2] ** (1 / 3)
assert misfit_start > 1e-2 and misfit_end < 1e-4
assert abs(found.fun / bound14 - 1) < 1e-7

# ---- Test B: gamma(n) defined for every orientation (broken-bond model) ----
bonds = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                  [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)
signs = np.array(list(itertools.product((1, -1), repeat=6)))
bonds /= ConvexHull(signs @ bonds).volume ** (1 / 3)      # makes |W| = 1
body_w = signs @ bonds
body_w = body_w[ConvexHull(body_w).vertices]


def bond_gamma(vectors):
    return np.sum(np.abs(vectors @ bonds.T), axis=-1)


def bond_energy(points):
    """Surface energy and volume of the convex hull of the points."""
    hull = ConvexHull(points)
    tri = points[hull.simplices]
    area_vectors = 0.5 * np.cross(tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0])
    return np.sum(bond_gamma(area_vectors)), hull.volume


extra = rng.normal(size=(40, 3))
extra /= np.linalg.norm(extra, axis=1)[:, None]
directions = np.vstack([normals14, extra])
cut = HalfspaceIntersection(np.column_stack([directions, -bond_gamma(directions)]),
                            np.zeros(3)).intersections
assert abs(ConvexHull(cut[np.isfinite(cut).all(axis=1)]).volume - 1) < 1e-6
assert abs(bond_energy(body_w)[0] - 3) < 1e-9

lowest = np.inf
for _ in range(300):
    energy, volume = bond_energy(rng.normal(size=(14, 3)))
    lowest = min(lowest, energy / (3 * volume ** (2 / 3)))
assert lowest > 1


# ---- Test C: first-order growth of volume on adding eps*W ----
def summed(points, eps):
    return (points[:, None, :] + eps * body_w[None, :, :]).reshape(-1, 3)


def growth_rate(volume_of_eps):
    """Derivative at eps = 0+ by one Richardson step."""
    v0, eps = volume_of_eps(0.0), 1e-3
    slope = [(volume_of_eps(x) - v0) / x for x in (eps, eps / 2)]
    return 2 * slope[1] - slope[0]


random_body = rng.normal(size=(12, 3))
rate = growth_rate(lambda x: ConvexHull(summed(random_body, x)).volume)
assert abs(rate / bond_energy(random_body)[0] - 1) < 1e-4

corners = np.array(list(itertools.product((0, 1), repeat=3)), float)


def l_shape_volume(eps):
    """Nonconvex body: union of two boxes, each thickened by eps*W."""
    one = ConvexHull(summed(corners * [2, 1, 1], eps))
    two = ConvexHull(summed(corners * [1, 2, 1], eps))
    both = HalfspaceIntersection(np.vstack([one.equations, two.equations]),
                                 np.array([0.5, 0.5, 0.5])).intersections
    return one.volume + two.volume - ConvexHull(both).volume


l_energy = 14 * bond_gamma(np.array([1.0, 0, 0]))         # surface area is 14
assert abs(growth_rate(l_shape_volume) / l_energy - 1) < 1e-4
assert l_energy > 3 * l_shape_volume(0.0) ** (2 / 3)

# ---- Test D: planar sum lemma and the slicing deficit ----
for _ in range(60):
    flat_a = rng.normal(size=(7, 2))
    flat_b = rng.normal(size=(7, 2)) * [3, 0.4]
    total = (flat_a[:, None] + flat_b[None]).reshape(-1, 2)
    roots = [np.sqrt(ConvexHull(x).volume) for x in (total, flat_a, flat_b)]
    assert roots[0] >= roots[1] + roots[2] - 1e-12

top = bond_gamma(np.array([0, 0, 1.0]))
heights = np.linspace(-top, top, 801)
side = normals14[np.linalg.norm(normals14[:, :2], axis=1) > 1e-9]
sections = []
for z in heights:
    lines = np.column_stack([side[:, :2], side[:, 2] * z - bond_gamma(side)])
    sections.append(ConvexHull(
        HalfspaceIntersection(lines, np.zeros(2)).intersections).volume)
sections = np.array(sections)
assert abs(trapezoid(sections, heights) - 1) < 1e-4
deficits = {}
for width in (0.8, 1.0, 1.2):                  # unit-volume square boxes
    r = np.sqrt(sections) / width
    lower = trapezoid((2 * r + r ** -2 - 3) * sections, heights)
    actual = bond_energy(corners * [width, width, width ** -2])[0] - 3
    deficits[width] = (actual, lower)
    assert actual >= lower > 0

# ---- Worked example: free copper crystallite ----
names = ("111", "100", "110", "311")
gamma_cu = {"111": 1.30, "100": 1.45, "110": 1.55, "311": 1.60}
family_normals = {m: family(tuple(int(c) for c in m)) for m in names}
volume_cu = 8000.0
to_ev = 1e-18 / charge


def equilibrium(gammas):
    """Wulff crystal of volume volume_cu: all quantities in nm and 1e-18 J."""
    keys = list(gammas)
    n = np.vstack([family_normals[m] for m in keys])
    labels = np.concatenate([[m] * len(family_normals[m]) for m in keys])
    g = np.array([gammas[m] for m in labels])
    s = (volume_cu / polyhedron(n, g)[2]) ** (1 / 3)
    points, areas, volume, edge = polyhedron(n, s * g)
    by_family = {m: areas[labels == m].sum() for m in keys}
    return dict(n=n, labels=labels, g=g, s=s, points=points, areas=areas,
                volume=volume, edge=edge, by=by_family, energy=g @ areas)


def fraction(result, m):
    return 100 * result["by"][m] / result["areas"].sum()


crystal = equilibrium(gamma_cu)
s, n_all, g_all = crystal["s"], crystal["n"], crystal["g"]
assert abs(crystal["energy"] * s / (3 * volume_cu) - 1) < 1e-9

# moving one facet alone must give dF/dV = 2/s for each exposed family
single_facet = {}
for m in ("111", "100", "110"):
    index, step = np.flatnonzero(crystal["labels"] == m)[0], 1e-3
    values = []
    for sign in (1, -1):
        moved = s * g_all
        moved[index] += sign * step
        _, areas, volume, _ = polyhedron(n_all, moved)
        values.append((g_all @ areas, volume))
    single_facet[m] = (values[0][0] - values[1][0]) / (values[0][1] - values[1][1])
    assert abs(single_facet[m] * s / 2 - 1) < 1e-5

# exposure thresholds, against support distances read from the vertices
without_110 = equilibrium({m: gamma_cu[m] for m in ("111", "100")})
limit_110 = np.sqrt(1.5) * gamma_cu["111"]
limit_311 = (2 * gamma_cu["100"] + np.sqrt(3) * gamma_cu["111"]) / np.sqrt(11)
support_110 = np.max(without_110["points"] @ family_normals["110"][0]) / without_110["s"]
support_311 = np.max(crystal["points"] @ family_normals["311"][0]) / s
assert abs(support_110 - limit_110) < 1e-9 and abs(support_311 - limit_311) < 1e-9
assert crystal["by"]["311"] < 1e-9 < crystal["by"]["110"]
forced = g_all.copy()
forced[crystal["labels"] == "311"] = limit_311 - 0.02
_, areas, volume, _ = polyhedron(n_all, forced)
assert g_all @ areas / volume ** (2 / 3) > crystal["energy"] / volume_cu ** (2 / 3)
gain_110 = (without_110["energy"] - crystal["energy"]) * to_ev
assert gain_110 > 0

normal_110 = np.array([1, 1, 0]) / np.sqrt(2)
on_110 = crystal["points"][np.abs(crystal["points"] @ normal_110
                                  - s * gamma_cu["110"]) < 1e-7]
width_110 = np.ptp(on_110[:, 2])

cube_energy = 6 * gamma_cu["100"] * volume_cu ** (2 / 3)
_, oct_areas, oct_volume, _ = polyhedron(family_normals["111"], np.ones(8))
oct_energy = gamma_cu["111"] * oct_areas.sum() * (volume_cu / oct_volume) ** (2 / 3)
assert min(cube_energy, oct_energy) > crystal["energy"]

# ---- Substrate: one (111) plane has energy gamma111 - adhesion ----
adhesion = 0.60
contact = np.argmin(n_all @ np.ones(3))
g_contact = g_all.copy()
g_contact[contact] -= adhesion


def supported_energy(contact_distance):
    trial = g_all.copy()
    trial[contact] = contact_distance
    _, areas, volume, _ = polyhedron(n_all, trial)
    return g_contact @ areas / volume ** (2 / 3)


best = minimize_scalar(supported_energy, bounds=(0.2, 1.25), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x - g_contact[contact]) < 1e-4
s_contact = (volume_cu / polyhedron(n_all, g_contact)[2]) ** (1 / 3)
height_free = 2 * s * gamma_cu["111"]
height_supported = s_contact * (2 * gamma_cu["111"] - adhesion)
energy_supported = 3 * volume_cu / s_contact
assert abs(best.fun * volume_cu ** (2 / 3) / energy_supported - 1) < 1e-7

# ---- Sizes of other neglected effects, from rough inputs ----
lattice, edge_cost, stress, bulk_modulus = 0.361, 0.30, 1.5, 140.0
atom_volume = lattice ** 3 / 4
excess_mu = 2 / s * atom_volume * to_ev                  # eV per atom
hot, cold = 600.0, 300.0
enhancement = np.exp(excess_mu * charge / (boltzmann * hot))
pressure = 2 * stress * crystal["areas"].sum() / (3 * volume_cu)
elastic = pressure ** 2 * volume_cu / (2 * bulk_modulus)
extra_edge = (crystal["edge"] - without_110["edge"]) * edge_cost
thermal_drop = 0.10
warm = equilibrium({m: g - thermal_drop for m, g in gamma_cu.items()})
coverage, net_binding = 0.25, 0.20
drop_100 = coverage * net_binding * 2 / lattice ** 2 / to_ev
covered = equilibrium({**gamma_cu, "100": gamma_cu["100"] - drop_100})
low_110 = equilibrium({**gamma_cu, "110": gamma_cu["110"] - 0.05})
high_110 = equilibrium({**gamma_cu, "110": gamma_cu["110"] + 0.05})
prefactor, barrier = 1e-7, 0.80                          # m^2/s and eV


def relaxation_time(temperature):
    """Surface-diffusion scaling time L^4 kT/(D nu gamma Omega^2), in s.

    D is an average over all surface atoms. The numerical factor is left out: a
    near-sphere of radius L with constant gamma relaxes 24 times faster. So is the
    barrier to nucleating new layers, which can block a faceted crystal from
    relaxing. This is therefore no estimate of the time to reach the Wulff shape.
    """
    thermal = boltzmann * temperature
    diffusion = prefactor * np.exp(-barrier * charge / thermal)
    length = s * gamma_cu["111"] * 1e-9
    site_density = 4 / (np.sqrt(3) * (lattice * 1e-9) ** 2)
    return length ** 4 * thermal / (diffusion * site_density * gamma_cu["111"]
                                    * (atom_volume * 1e-27) ** 2)


print(f"Blind search: ratio misfit start {misfit_start:.3f}, end {misfit_end:.1e}")
print(f"Blind search: F/bound - 1 = {found.fun / bound14 - 1:.1e}")
print(f"300 random bodies: lowest F/bound = {lowest:.3f}")
for width, (actual, lower) in deficits.items():
    print(f"Box width {width:.1f}: F-3 = {actual:.3f}, slicing bound = {lower:.3f}")
print(f"Crystal volume = {volume_cu:.0f} nm^3")
for m in names:
    print(f"({m}): gamma = {gamma_cu[m]:.2f} J/m^2, s*gamma = {s * gamma_cu[m]:.3f} nm, "
          f"area = {crystal['by'][m]:.1f} nm^2 ({fraction(crystal, m):.1f} %)")
print(f"Scale s = {s:.4f} nm per (J/m^2)")
print(f"Common ratio gamma/h = {1 / s:.5f} J/m^2 per nm")
print(f"Total area = {crystal['areas'].sum():.1f} nm^2")
print(f"Total surface energy = {crystal['energy'] * to_ev:.0f} eV"
      f" = {crystal['energy'] * 1e-18:.3e} J")
print(f"dF/dV = 2/s = {2 / s:.5f} GPa")
for m, value in single_facet.items():
    print(f"dF/dV moving one ({m}) facet = {value:.5f} GPa")
print(f"Exposure limit of gamma110 = {limit_110:.4f} J/m^2")
print(f"Exposure limit of gamma311 = {limit_311:.4f} J/m^2")
print(f"(311) supporting-plane distance = {s * support_311:.3f} nm")
print(f"Cube energy excess = {100 * (cube_energy / crystal['energy'] - 1):.1f} %")
print(f"Octahedron energy excess = {100 * (oct_energy / crystal['energy'] - 1):.1f} %")
print(f"Lattice constant = {lattice:.3f} nm, atom volume = {atom_volume:.5f} nm^3")
print(f"Excess chemical potential = {1000 * excess_mu:.1f} meV per atom")
print(f"Vapour pressure factor at {hot:.0f} K = {enhancement:.3f}")
print(f"(110) facet width = {width_110:.2f} nm")
print(f"Energy gain from (110) facets = {gain_110:.1f} eV")
print(f"Edge length with, without (110) = {crystal['edge']:.0f}, "
      f"{without_110['edge']:.0f} nm")
print(f"Extra edge cost at {edge_cost:.2f} eV/nm = {extra_edge:.1f} eV")
print(f"Total edge/surface energy = "
      f"{100 * crystal['edge'] * edge_cost / (crystal['energy'] * to_ev):.2f} %")
print(f"gamma110 -0.05, +0.05 J/m^2: (110) area = {fraction(low_110, '110'):.1f}, "
      f"{fraction(high_110, '110'):.1f} %")
print(f"Surface stress {stress:.1f} J/m^2, bulk modulus {bulk_modulus:.0f} GPa")
print(f"Stress pressure = {pressure:.3f} GPa, "
      f"volume strain = {100 * pressure / bulk_modulus:.2f} %")
print(f"Elastic/surface energy = {100 * elastic / crystal['energy']:.3f} %")
print(f"All gamma lower by {thermal_drop:.2f} J/m^2: energy change = "
      f"{100 * (warm['energy'] / crystal['energy'] - 1):.1f} %, "
      f"(100) area = {fraction(warm, '100'):.1f} %")
print(f"Ordered adsorbate on (100): coverage {coverage:.2f}, net binding free energy {net_binding:.2f} eV")
print(f"Adsorbate lowers gamma100 by {drop_100:.3f} J/m^2, "
      f"(100) area = {fraction(covered, '100'):.1f} %")
print(f"Adhesion = {adhesion:.2f} J/m^2, contact energy = {g_contact[contact]:.2f} J/m^2")
print(f"Contact distance/s: direct search = {best.x:.4f} J/m^2")
print(f"Height free, supported = {height_free:.2f}, {height_supported:.2f} nm")
print(f"Supported/free energy = {energy_supported / crystal['energy']:.4f}")
print(f"Diffusion prefactor {prefactor:.0e} m^2/s, barrier {barrier:.2f} eV")
print(f"Diffusion scaling time (no numerical factor or nucleation barrier) at {hot:.0f} K = {relaxation_time(hot):.1e} s")
print(f"Diffusion scaling time (no numerical factor or nucleation barrier) at {cold:.0f} K = {relaxation_time(cold):.1e} s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Blind search: ratio misfit start 0.058, end 9.7e-09
Blind search: F/bound - 1 = 4.4e-16
300 random bodies: lowest F/bound = 1.225
Box width 0.8: F-3 = 0.956, slicing bound = 0.223
Box width 1.0: F-3 = 0.780, slicing bound = 0.193
Box width 1.2: F-3 = 0.914, slicing bound = 0.425
Crystal volume = 8000 nm^3
(111): gamma = 1.30 J/m^2, s*gamma = 11.021 nm, area = 1443.6 nm^2 (68.9 %)
(100): gamma = 1.45 J/m^2, s*gamma = 12.292 nm, area = 548.1 nm^2 (26.2 %)
(110): gamma = 1.55 J/m^2, s*gamma = 13.140 nm, area = 103.0 nm^2 (4.9 %)
(311): gamma = 1.60 J/m^2, s*gamma = 13.564 nm, area = 0.0 nm^2 (0.0 %)
Scale s = 8.4774 nm per (J/m^2)
Common ratio gamma/h = 0.11796 J/m^2 per nm
Total area = 2094.7 nm^2
Total surface energy = 17670 eV = 2.831e-15 J
dF/dV = 2/s = 0.23592 GPa
dF/dV moving one (111) facet = 0.23592 GPa
dF/dV moving one (100) facet = 0.23592 GPa
dF/dV moving one (110) facet = 0.23592 GPa
Exposure limit of gamma110 = 1.5922 J/m^2
Exposure limit of gamma311 = 1.5533 J/m^2
(311) supporting-plane distance = 13.168 nm
Cube energy excess = 22.9 %
Octahedron energy excess = 5.0 %
Lattice constant = 0.361 nm, atom volume = 0.01176 nm^3
Excess chemical potential = 17.3 meV per atom
Vapour pressure factor at 600 K = 1.398
(110) facet width = 1.01 nm
Energy gain from (110) facets = 13.2 eV
Edge length with, without (110) = 424, 324 nm
Extra edge cost at 0.30 eV/nm = 30.2 eV
Total edge/surface energy = 0.72 %
gamma110 -0.05, +0.05 J/m^2: (110) area = 12.0, 0.0 %
Surface stress 1.5 J/m^2, bulk modulus 140 GPa
Stress pressure = 0.262 GPa, volume strain = 0.19 %
Elastic/surface energy = 0.069 %
All gamma lower by 0.10 J/m^2: energy change = -7.4 %, (100) area = 25.3 %
Ordered adsorbate on (100): coverage 0.25, net binding free energy 0.20 eV
Adsorbate lowers gamma100 by 0.123 J/m^2, (100) area = 37.1 %
Adhesion = 0.60 J/m^2, contact energy = 0.70 J/m^2
Contact distance/s: direct search = 0.7000 J/m^2
Height free, supported = 22.04, 18.07 nm
Supported/free energy = 0.9384
Diffusion prefactor 1e-07 m^2/s, barrier 0.80 eV
Diffusion scaling time (no numerical factor or nucleation barrier) at 600 K = 2.0e+00 s
Diffusion scaling time (no numerical factor or nucleation barrier) at 300 K = 5.3e+06 s
ALL CHECKS PASSED
```
